**Crack creep after blade insertion in humid air: limits and scaling**

**Model and conventions**

A blade of thickness d is pushed between two bonded wafers, each of thickness w, and then held still. The crack length L runs from the blade contact line to the crack tip. Time t = 0 is the instant at which the blade is at rest and the crack has length L₀. The front is straight, the wafers bend as slender linear elastic plates clamped at the tip, and the blade contact carries no moment.

Let x be the distance from the blade contact. Each wafer is deflected by

y(x) = (d/2)[1 − 3x/(2L) + x³/(2L³)].

With bending stiffness E′w³/12 per unit width, the two wafers together store

U = (E′w³/12) ∫₀ᴸ (y″)² dx = E′w³d²/(16L³).

The blade does no work while it is held still, so the energy release rate per unit area of interface is

G = −dU/dL = K/L⁴, K = 3E′w³d²/16.

The apparent bond energy is the value of G calculated from the crack length at the time of reading. It counts the energy for both new surfaces together.

At constant temperature and humidity the crack is taken to grow as

dL/dt = B Gᵐ, with constant B > 0 and m > 0,

over the whole range of G considered. Inserting G = K/L⁴ gives L⁴ᵐ dL = B Kᵐ dt. With n = 4m + 1, integration yields

Lⁿ = L₀ⁿ + n B Kᵐ t.

**Dimensional analysis**

The dimension of K is energy × length², and that of B is velocity × (energy/area)⁻ᵐ. Energy cancels in the product B Kᵐ, which has dimension lengthⁿ/time. The crack length therefore depends on two dimensionless numbers, m and

θ = B Kᵐ t/L₀ⁿ = v₀t/L₀,

where G₀ = K/L₀⁴ and v₀ = B G₀ᵐ are the initial energy release rate and velocity. The solution becomes

L/L₀ = (1 + nθ)^(1/n), G/G₀ = (1 + nθ)^(−4/n).

The natural clock is s = nθ = t/t_c, with

t_c = L₀/(n v₀).

If L₀ drops out, the one length that can be formed from B Kᵐ and t is proportional to (B Kᵐ t)^(1/n). The integration supplies its prefactor:

L∞ = (n B Kᵐ t)^(1/n), G∞ = K/L∞⁴ = K^(1/n) (nBt)^(−4/n).

In these terms the solution is a sum of powers:

Lⁿ = L₀ⁿ + L∞ⁿ, G^(−n/4) = G₀^(−n/4) + G∞^(−n/4).

The larger length controls the sum. Since Lⁿ lies between the larger term and twice that term, L exceeds the larger of L₀ and L∞ by at most the factor 2^(1/n). This bound is reached at the crossover s = 1, where G = 2^(−4/n) G₀.

**Short and long times**

For s ≪ 1, expansion in θ gives

L/L₀ = 1 + θ − 2mθ² + …
G/G₀ = 1 − 4θ + (8m + 10)θ² + …

The first loss of apparent bond energy is linear in time, and its coefficient 4v₀/L₀ contains m through v₀ alone when B and G₀ are specified.

For s ≫ 1, factoring out s gives

G = G∞ [1 − 4/(ns) + …], G∞ ∝ t^(−4/n) = t^(−4/(4m+1)).

The local exponent connects the two regimes:

−d ln G/d ln t = (4/n) s/(1 + s).

It starts at zero, has half its final value at s = 1, and tends to 4/n.

The coefficient B enters through the product Bt. At fixed L₀ and K, small and large B therefore have the same expansions as short and long times, with the crossover at B = L₀ⁿ/(nKᵐt). A tenfold B has the same effect as a tenfold waiting time.

**Small and large initial bond loading**

Now keep K, B, m and t fixed and vary L₀, or equivalently G₀ = K/L₀⁴. The ratio of the two terms in the solution is

s = (L∞/L₀)ⁿ = (G₀/G∞)^(n/4).

For G₀ ≪ G∞, the reading retains the initial value:

G = G₀[1 − (4/n)(G₀/G∞)^(n/4) + …].

For G₀ ≫ G∞, it loses that value:

G = G∞[1 − (4/n)(G∞/G₀)^(n/4) + …].

The crossover is at G₀ = G∞, or L₀ = L∞. Moving s from 1/10 to 10 requires a change of G₀ by the factor 10^(8/n). This factor approaches one as m grows, so the crossover in G₀ becomes sharp.

Recovering L₀ from a late reading amplifies errors. At fixed B, K, m and t,

d ln L₀/d ln L = (L/L₀)ⁿ = 1 + s.

The relative error of G₀, to first order, is therefore 4(1 + s) times that of L in magnitude.

**Small and large K**

The effect of K depends on what is held fixed.

*Fixed L₀.* Here s ∝ Kᵐ. For small K,

G = (K/L₀⁴)[1 − 4B Kᵐt/L₀ⁿ + …].

For large K,

G = K^(1/n)(nBt)^(−4/n)[1 − 4/(ns) + …].

The apparent energy changes from proportionality to K to proportionality to K^(1/n). The crossover is

K_c = [L₀ⁿ/(nBt)]^(1/m).

Since K ∝ E′w³d², the clock obeys s ∝ E′ᵐ w³ᵐ d²ᵐ.

*Fixed G₀.* Now L₀ = (K/G₀)^(1/4), while v₀ does not change. Hence s ∝ K^(−1/4) ∝ E′^(−1/4) w^(−3/4) d^(−1/2), and the order of the regimes is reversed. For large K,

G/G₀ = 1 − 4v₀t(G₀/K)^(1/4) + …

For small K, G approaches G∞ with relative correction −4/(ns), which is proportional to K^(1/4). The crossover is

K_c = G₀(n v₀t)⁴, or L₀ = n v₀t.

At the same initial loading, thinner wafers have a shorter initial crack and a shorter crossover time.

**Small and large growth exponent m**

Keep θ fixed, for example by holding v₀, L₀ and t constant. As m → 0 the velocity becomes independent of G, and

G/G₀ = (1 + θ)⁻⁴ {1 + 16m[ln(1 + θ) − θ/(1 + θ)] + …}.

For large m,

G/G₀ = 1 − (4/n)ln(1 + nθ) + (8/n²)ln²(1 + nθ) − …

The leading loss vanishes as ln(4mθ)/m. Between the limits, ln(L/L₀) = ln(1 + nθ)/n falls steadily with n, because ln(1 + z)/z decreases for z > 0. A crossover can thus be defined by the value m½ at which ln(L/L₀) is half its m = 0 value:

ln(1 + n½θ)/n½ = ½ ln(1 + θ), m½ = (n½ − 1)/4.

For θ → 0 this gives n½θ → 2.51, the positive root of ln(1 + z)/z = ½. For θ → ∞ it gives n½ → 2, hence m½ → 1/4.

The logarithmic form has its own limit in time. Its expansion parameter (4/n)ln(1 + s) reaches one at

t_e = t_c[e^(n/4) − 1],

where G = G₀/e. For large n, when s ≫ 1 and ln s ≪ n/4, the power law and the logarithm agree to leading order:

G ≈ G₀[1 − (4/n)ln s].

**Numbers for a hydrophilic silicon pair**

Consider a model pair of (001) silicon wafers, annealed at 300 °C and read after 60 s in clean-room air. Each wafer is 0.725 mm thick and the blade is 0.1 mm thick. The crack runs along [110].

The wafer is wide, so its strain across the crack direction is zero, and its faces are free of normal stress. For strain e along [110] and strain f along [001], the elastic energy density is

C₁₁(e²/2 + f²)/2 + C₁₂(e²/4 + ef) + C₄₄e²/2.

Zero normal stress gives f = −C₁₂e/C₁₁, and therefore

E′ = (C₁₁ + C₁₂ + 2C₄₄)/2 − C₁₂²/C₁₁.

The compiled values C₁₁ = 165.64 GPa, C₁₂ = 63.94 GPa and C₄₄ = 79.51 GPa (Oses 2018) give E′ = 170 GPa and K = 1.21 × 10⁻⁷ J m².

The anneal and the air enter through three assumed parameters: G₀ = 1.2 J/m², v₀ = 0.1 mm/s at G₀, and m = 12. The following results belong to this model:

• initial crack length L₀ = 17.83 mm, or 24.6 wafer thicknesses
• crossover time t_c = 3.64 s
• dimensionless time θ = 0.337, and clock s = 16.5
• late exponent 4/n = 0.0816, and local exponent at the reading 0.0770

The reading falls on the late side of the crossover. The evolution is:

t = 1 s: L = 17.92 mm, G = 1.176 J/m²
t = 60 s: L = 18.90 mm, G = 0.9500 J/m²
t = 3600 s: L = 20.52 mm, G = 0.6833 J/m²
t = 86400 s: L = 21.90 mm, G = 0.5272 J/m²

At the specified reading time, the apparent bond energy is 20.8 % below G₀. The leading late law gives 0.9546 J/m². The logarithmic expansion gives 0.9197 J/m² with its first term and 0.9524 J/m² with its second. The time for G to fall to G₀/e is 7.60 × 10⁵ s.

A second model pair with twice the initial loading G₀, but the same K, B and m, would read 0.9546 J/m² at the same time. Much of the initial difference between the pairs has disappeared from the reading.

The difference L − L∞ is 0.0227 mm, smaller than an assumed length resolution of 0.1 mm. A reading too short by that resolution lies below L∞, and L₀ⁿ = Lⁿ − L∞ⁿ then has no positive solution for L₀. This reading therefore cannot reliably recover the initial loading, even when B, K and m are known.

The other crossovers locate the setting in parameter space. At fixed L₀ and the same reading time, s = 1 would require a blade thickness of 0.0890 mm, or a wafer thickness of 0.671 mm with the original blade. At fixed G₀ it would require L₀ = 294 mm. At fixed θ, the crossover exponent is m½ = 2.33, below the assumed m.

A tenfold B at unchanged L₀ and K would lower the reading to 0.7906 J/m². In this model the apparent bond energy depends on both the waiting time and the growth law in the air used.